# Singlet Weights and the Loss of Recombination Contrast under Strong Exchange: a program that tests the result

```python
"""Spin-dependent recombination of a pair of spins 1/2 with exchange J.

Result under test: with d the Larmor difference and Omega = sqrt(J^2 + d^2),
the mixed levels u (upper) and l (lower) have singlet weights
(1 -/+ J/Omega)/2.  For pairs born unpolarised and a drive
equal on both spins, the resonant change of recombination then vanishes for
J/d -> infinity at fixed rates and fixed drive, as J^-4 on the inner lines
(T+- to u) and as J^-2 on the unsaturated outer lines (T+- to l).  Unequal
g factors make the drive slightly unequal, which is neglected here; at large
J the outer lines then depart from the J^-2 law.

Symbols: r_s, r_t recombination rates of singlet and triplet, k_dis
dissociation rate, g0 = k_dis + r_t, delta = r_s - r_t, drive = rotating
microwave amplitude.  Pairs are born at unit rate.  Inside the program all
rates are in 1/us and all angular frequencies in rad/us.
Contrast = (recombination on resonance - off resonance) / off resonance.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_continuous_lyapunov

TWO_PI = 2 * np.pi
mu_b = sc.physical_constants["Bohr magneton"][0]

# Round parameters of the example
field, temperature = 0.35, 10.0            # T, K
g_bond, g_trap = 2.006, 2.000
r_s, r_t, k_dis = 0.1, 1e-4, 9e-4          # 1/us
drive = TWO_PI * 0.01                      # rad/us
g0, delta = k_dis + r_t, r_s - r_t
mhz_per_g = mu_b * field / sc.h / 1e6
d = TWO_PI * (g_bond - g_trap) * mhz_per_g
larmor_mhz = 0.5 * (g_bond + g_trap) * mhz_per_g

# Spin operators, basis: up-up, up-down, down-up, down-down
one2, one4 = np.eye(2), np.eye(4)
sx = np.array([[0, 1], [1, 0]]) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5])
az, bz = np.kron(sz, one2), np.kron(one2, sz)
total_x = np.kron(sx, one2) + np.kron(one2, sx)
exchange = sum(np.kron(s, s) for s in (sx, sy, sz))
singlet = np.array([0, 1, -1, 0]) / np.sqrt(2)
triplet0 = np.array([0, 1, 1, 0]) / np.sqrt(2)
proj_s = np.outer(singlet, singlet)
proj_t0 = np.outer(triplet0, triplet0)


def hamiltonian(mean, diff, J):
    return mean * (az + bz) + diff / 2 * (az - bz) + J * exchange


def recombination(J, diff, offset, amp, pol=0.0, extra_t0=0.0):
    """Steady recombination from the full density matrix, rotating frame."""
    H = hamiltonian(-offset, diff, J) + amp * total_x
    rec = r_s * proj_s + r_t * (one4 - proj_s) + extra_t0 * proj_t0
    A = -1j * H - (rec + k_dis * one4) / 2
    spin = one2 / 2 - pol * sz
    rho = solve_continuous_lyapunov(A, -np.kron(spin, spin).astype(complex))
    return np.trace(rec @ rho).real


def full_contrast(J, diff, offset, amp, **kw):
    off = recombination(J, diff, offset, 0.0, **kw)
    return recombination(J, diff, offset, amp, **kw) / off - 1


# Derived formulas
def upper_weight(J, diff):
    return 0.5 * (1 - J / np.hypot(J, diff))


def background(w_u):
    n = 2 / g0 + 1 / (g0 + delta * w_u) + 1 / (g0 + delta * (1 - w_u))
    return 1 - k_dis * n / 4


def line_contrast(J, diff, amp, inner):
    w_u = upper_weight(J, diff)
    w = w_u if inner else 1 - w_u
    a, b = g0, g0 + delta * w
    four_v2 = 2 * amp**2 * (1 - w)
    change = k_dis / 4 * (a - b)**2 / (a * b * (a + b))
    return change * four_v2 / (four_v2 + a * b) / background(w_u)


def inner_bound(w_u):
    x = delta * w_u / g0
    change = k_dis / (4 * g0) * 2 * x**2 / ((1 + x) * (3 + x))
    return change / background(w_u)


def line_offset(J, diff, inner):
    return (J - np.hypot(J, diff) * (1 if inner else -1)) / 2


# Weights, line positions and line strengths against diagonalization
for J, diff in [(0.2, 1.0), (1.0, 1.0), (7.0, 1.3), (-2.0, 0.9)]:
    mean, om = 50.0, np.hypot(J, diff)
    E, vec = np.linalg.eigh(hamiltonian(mean, diff, J))
    w_num = abs(singlet @ vec)**2          # order: T-, l, u, T+
    w_u = upper_weight(J, diff)
    assert np.allclose(w_num, [0, 1 - w_u, w_u, 0], atol=1e-12)
    lines = [E[3] - E[2], E[2] - E[0], E[3] - E[1], E[1] - E[0]]
    shifts = [(J - om) / 2, (om - J) / 2, (J + om) / 2, -(J + om) / 2]
    assert np.allclose(np.array(lines) - mean, shifts, atol=1e-10)
    strength = abs(vec.conj().T @ total_x @ vec)**2
    for t in (0, 3):
        assert np.isclose(strength[t, 2], (1 - w_u) / 2, atol=1e-12)
        assert np.isclose(strength[t, 1], w_u / 2, atol=1e-12)

# Contrast of single lines: formula against the full density matrix
ratios = [0.3, 1, 3, 10, 30, 60]
table = []
secular_error = 0.0
for q in ratios:
    J = q * d
    w_u = upper_weight(J, d)
    off = recombination(J, d, 0.0, 0.0)
    secular_error = max(secular_error, abs(off / background(w_u) - 1))
    row = [q, w_u, delta * w_u / g0, off]
    for inner in (True, False):
        num = full_contrast(J, d, line_offset(J, d, inner), drive)
        law = line_contrast(J, d, drive, inner)
        assert abs(num / law - 1) < 0.02, (q, inner, num, law)
        row += [law, num]
    table.append(row + [inner_bound(w_u)])
assert secular_error < 1e-5

# Power laws at large J, taken from the density-matrix results
inner_drop = table[4][5] / table[5][5]
outer_drop = table[4][7] / table[5][7]
assert abs(inner_drop - 16) < 1.2 and abs(outer_drop - 4) < 0.2
x_small = delta / (4 * ratios[-1]**2 * g0)
limit_law = k_dis * x_small**2 / (8 * g0) / background(0.0)
assert abs(table[5][5] / limit_law - 1) < 0.05

# General bound for three levels: N >= 9 * feed / trace(K), any Hamiltonian
rng = np.random.default_rng(3)
for _ in range(200):
    M = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
    K = np.diag(rng.uniform(0.1, 5.0, 3))
    rho = solve_continuous_lyapunov(-1j * (M + M.conj().T) - K / 2,
                                    -np.eye(3, dtype=complex))
    assert np.trace(rho).real >= 9 / np.trace(K) * (1 - 1e-9)

# Same bound for the driven pair, scanning frequency and drive strength;
# it applies to drives well below d, and a drive near d can exceed it
J_scan = 30 * d
bound_scan = inner_bound(upper_weight(J_scan, d))
best = 0.0
for amp in TWO_PI * np.array([0.01, 0.1, 0.3, 1.0]):
    for offset in TWO_PI * np.linspace(-0.5, 0.5, 41):
        best = max(best, full_contrast(J_scan, d, offset, amp))
bound_fraction = best / bound_scan
assert 0.5 < bound_fraction < 1.002

# Outer line under strong drive survives although J >> d
strong_drive = TWO_PI * 1.0
outer_strong = full_contrast(J_scan, d, line_offset(J_scan, d, False),
                             strong_drive)
outer_law = line_contrast(J_scan, d, strong_drive, False)
assert abs(outer_strong / outer_law - 1) < 0.02 and outer_strong > 0.5

# Cause: equal decay of the triplets, not equal populations
J_test = TWO_PI * 300.0
polarised_zero = full_contrast(J_test, 0.0, 0.0, drive, pol=0.5)
unequal_decay = full_contrast(J_test, 0.0, 0.0, drive, extra_t0=g0)
assert abs(polarised_zero) < 1e-6 and unequal_decay > 0.01


def saturated_inner(w_u, pol=0.0, relax=0.0):
    """Rate equations, levels T+, T-, u, l, with both inner lines saturated."""
    decay = g0 + delta * np.array([0, 0, w_u, 1 - w_u])
    feed = np.array([(1 - pol)**2, (1 + pol)**2, 1 - pol**2, 1 - pol**2]) / 4
    links = relax * (np.ones((4, 4)) - np.eye(4))

    def pairs(rates):
        return np.linalg.solve(np.diag(decay + rates.sum(1)) - rates,
                               feed).sum()
    driven = links.copy()
    driven[[0, 2, 1, 2], [2, 0, 2, 1]] += 1e3
    n_off, n_on = pairs(links), pairs(driven)
    return k_dis * (n_off - n_on) / (1 - k_dis * n_off)


for q in (1, 10, 60):
    w_u = upper_weight(q * d, d)
    assert abs(saturated_inner(w_u) / inner_bound(w_u) - 1) < 1e-3

# Sizes of neglected effects, at J = 10 d unless said otherwise
J10 = 10 * d
w10, w60 = upper_weight(J10, d), upper_weight(60 * d, d)
base = saturated_inner(w10)
pol = np.tanh(sc.h * larmor_mhz * 1e6 / (2 * sc.k * temperature))
pol10 = saturated_inner(w10, pol=pol) / base
pol60 = saturated_inner(w60, pol=pol) / saturated_inner(w60)
relax_rate = 1e-4
relax10 = saturated_inner(w10, relax=relax_rate) / base
spread_mhz = 5.0
nodes, weights = np.polynomial.hermite_e.hermegauss(21)
spread10 = sum(wt * saturated_inner(upper_weight(J10, d + TWO_PI
               * spread_mhz * z)) for z, wt in zip(nodes, weights))
spread10 /= weights.sum() * base
g_low, g_high = 2.0015, 2.0085
aniso = [saturated_inner(upper_weight(J10, TWO_PI * (g - g_trap)
         * mhz_per_g)) / base for g in (g_low, g_high)]
distance_nm = 4.0
dip_mhz = (sc.mu_0 / (4 * np.pi) * g_bond * g_trap * mu_b**2
           / (distance_nm * 1e-9)**3 / sc.h / 1e6)
dip_ratio = []
for cos2 in (0.0, 1.0):
    D = TWO_PI * dip_mhz * (1 - 3 * cos2) / 2
    H = hamiltonian(TWO_PI * larmor_mhz, d, J10)
    H = H + D * (3 * az @ bz - exchange)
    vec = np.linalg.eigh(H)[1]
    dip_ratio.append(saturated_inner(abs(singlet @ vec[:, 2])**2) / base)

w_one = g0 / delta
ratio_one = (1 - 2 * w_one) / (2 * np.sqrt(w_one * (1 - w_one)))
assert abs(delta * upper_weight(ratio_one * d, d) / g0 - 1) < 1e-9
ratio_outer = drive / np.sqrt(2 * g0 * (g0 + delta))
uev_per_mhz = sc.h * 1e6 / sc.e * 1e6

print(f"field {field} T, temperature {temperature} K")
print(f"g factors {g_bond:.3f} and {g_trap:.3f}")
print(f"mean Larmor frequency {larmor_mhz / 1e3:.3f} GHz")
print(f"d/2pi {d / TWO_PI:.2f} MHz = {d / TWO_PI * uev_per_mhz:.4f} ueV")
print(f"r_S {r_s * 1e6:.0f}, r_T {r_t * 1e6:.0f}, k {k_dis * 1e6:.0f} 1/s")
print(f"g = k + r_T {g0 * 1e6:.0f} 1/s, Delta {delta * 1e6:.0f} 1/s")
b1_ut = drive / TWO_PI * 1e6 * sc.h / (2 * mu_b) * 1e6
print(f"drive/2pi {drive / TWO_PI * 1e3:.0f} kHz, B1 {b1_ut:.3f} uT (g=2)")
print("J/d | J/2pi (MHz) | w_u | w_l | x | R_off/G")
for r in table:
    print(f"{r[0]:4} | {r[0] * d / TWO_PI:7.1f} | {r[1]:.3e} | "
          f"{1 - r[1]:.6f} | {r[2]:.3e} | {r[3]:.4f}")
print("contrast: J/d | inner law, full | outer law, full | inner bound")
for r in table:
    print(f"{r[0]:4} | {r[4]:.3e}, {r[5]:.3e} | {r[6]:.3e}, {r[7]:.3e}"
          f" | {r[8]:.3e}")
print(f"inner contrast ratio, J/d 30 to 60: {inner_drop:.2f}")
print(f"outer contrast ratio, J/d 30 to 60: {outer_drop:.2f}")
print(f"x = 1 at J/d {ratio_one:.2f}, "
      f"J/2pi {ratio_one * d / TWO_PI:.1f} MHz = "
      f"{ratio_one * d / TWO_PI * uev_per_mhz:.3f} ueV")
print(f"outer-line scale drive/sqrt(2g(g+Delta)): J/d {ratio_outer:.2f}")
print(f"largest scanned fraction of inner bound, J=30d: {bound_fraction:.3f}")
print(f"outer contrast, J=30d, drive/2pi {strong_drive / TWO_PI:.0f} MHz: "
      f"{outer_strong:.3f}")
print(f"d=0, polarised birth (0.5), contrast: {polarised_zero:.1e}")
print(f"d=0, T0 decay doubled, contrast: {unequal_decay:.4f}")
print(f"saturated inner contrast at J=10d (reference): {base:.4f}")
print("neglected effects, factor with both inner lines saturated:")
print(f"thermal polarisation {pol:.4f}: {pol10:.4f} (10d), {pol60:.3f} (60d)")
print(f"relaxation {relax_rate * 1e6:.0f} 1/s per level pair: {relax10:.3f}")
print(f"hyperfine spread of d, {spread_mhz:.0f} MHz rms: {spread10:.3f}")
print(f"g anisotropy, g={g_low}: {aniso[0]:.4f}; g={g_high}: {aniso[1]:.3f}")
print(f"dipolar {dip_mhz:.3f} MHz at {distance_nm:.0f} nm: "
      f"{dip_ratio[0]:.4f} (90 deg), {dip_ratio[1]:.4f} (0 deg)")
print(f"dropped u-l coherence, relative error of R_off: {secular_error:.1e}")
print("verified")
```

It prints:

```
field 0.35 T, temperature 10.0 K
g factors 2.006 and 2.000
mean Larmor frequency 9.812 GHz
d/2pi 29.39 MHz = 0.1216 ueV
r_S 100000, r_T 100, k 900 1/s
g = k + r_T 1000 1/s, Delta 99900 1/s
drive/2pi 10 kHz, B1 0.357 uT (g=2)
J/d | J/2pi (MHz) | w_u | w_l | x | R_off/G
 0.3 |     8.8 | 3.563e-01 | 0.643674 | 3.560e+01 | 0.5404
   1 |    29.4 | 1.464e-01 | 0.853553 | 1.463e+01 | 0.5330
   3 |    88.2 | 2.566e-02 | 0.974342 | 2.563e+00 | 0.4846
  10 |   293.9 | 2.481e-03 | 0.997519 | 2.479e-01 | 0.3675
  30 |   881.8 | 2.775e-04 | 0.999722 | 2.773e-02 | 0.3288
  60 |  1763.5 | 6.943e-05 | 0.999931 | 6.936e-03 | 0.3243
contrast: J/d | inner law, full | outer law, full | inner bound
 0.3 | 3.807e-01, 3.807e-01 | 3.886e-01, 3.886e-01 | 7.470e-01
   1 | 3.468e-01, 3.468e-01 | 3.794e-01, 3.794e-01 | 6.558e-01
   3 | 1.875e-01, 1.875e-01 | 3.032e-01, 3.032e-01 | 3.078e-01
  10 | 1.341e-02, 1.341e-02 | 9.683e-02, 9.683e-02 | 1.857e-02
  30 | 2.524e-04, 2.525e-04 | 1.412e-02, 1.412e-02 | 3.381e-04
  60 | 1.651e-05, 1.654e-05 | 3.639e-03, 3.639e-03 | 2.205e-05
inner contrast ratio, J/d 30 to 60: 15.27
outer contrast ratio, J/d 30 to 60: 3.88
x = 1 at J/d 4.92, J/2pi 144.7 MHz = 0.598 ueV
outer-line scale drive/sqrt(2g(g+Delta)): J/d 4.42
largest scanned fraction of inner bound, J=30d: 0.943
outer contrast, J=30d, drive/2pi 1 MHz: 0.661
d=0, polarised birth (0.5), contrast: 2.6e-11
d=0, T0 decay doubled, contrast: 0.0861
saturated inner contrast at J=10d (reference): 0.0186
neglected effects, factor with both inner lines saturated:
thermal polarisation 0.0235: 1.0054 (10d), 1.161 (60d)
relaxation 100 1/s per level pair: 0.543
hyperfine spread of d, 5 MHz rms: 1.086
g anisotropy, g=2.0015: 0.0059; g=2.0085: 2.851
dipolar 0.814 MHz at 4 nm: 1.0045 (90 deg), 0.9911 (0 deg)
dropped u-l coherence, relative error of R_off: 1.2e-09
verified
```
